# One Third of the Island Barrier in Polynuclear Facet Growth: a program that tests the result

```python
"""Polynuclear growth of a large facet: v = C h (J u^2)^(1/3).
J: island nucleation rate per area and time; u: island edge speed;
h: layer height; C: pure number. With J ~ exp(-W/kT), where W is the
critical-island work, v contains exp(-W/(3kT)) at fixed T and driving force.
Lengths are in nm, energies in eV; rates are in units of the attachment
frequency nu unless a printed label says otherwise.
"""
import numpy as np
from math import pi, sqrt, exp, log, gamma, e as euler
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded, expm

kB = constants.k / constants.e
T, Tm = 700.0, 900.0            # K
H = 0.12                        # heat of fusion per atom, eV
d = 0.30                        # atom spacing in the layer, nm
h = 0.30                        # layer height, nm
s = d * d                       # area per atom, nm^2
eps, eps_high = 0.28, 0.30      # step free energies, eV/nm
nu_ref = 1.0e11                 # attachment frequency at 700 K, 1/s
Q = 1.0                         # local attachment barrier, eV
facet = 300.0                   # facet width, nm


def driving_force(temp):
    return H * (1 - temp / Tm)


def critical_work(temp, step):
    return pi * step**2 * s / driving_force(temp)


def nucleation_formula(temp, step):
    y = driving_force(temp) / (kB * temp)
    return sqrt(y) * exp(-critical_work(temp, step) / (kB * temp)) / s


def edge_speed(temp):
    return d * (1 - exp(-driving_force(temp) / (kB * temp)))


def cluster_chain(temp, step, nmax):
    """Steady attachment-detachment chain with absorption beyond nmax."""
    beta = 1 / (kB * temp)
    size = np.arange(1, nmax + 1)
    work = -size * driving_force(temp) + 2 * step * np.sqrt(pi * s * size)
    gain = 2 * np.sqrt(pi * size)
    loss = gain[:-1] * np.exp(beta * np.diff(work))
    band = np.zeros((3, nmax - 1))
    band[0, 1:] = -loss[1:]
    band[1] = gain[1:] + loss
    band[2, :-1] = -gain[1:-1]
    source = np.zeros(nmax - 1)
    source[0] = gain[0] * exp(-beta * work[0]) / s
    steady = solve_banded((1, 1), band, source)
    flux = gain[-1] * steady[-1]
    missing = solve_banded((1, 1), band, steady)
    lag = gain[-1] * missing[-1] / flux
    radius = sqrt(s * nmax / pi)
    drift = s * (gain[-1] - loss[-1]) / (2 * pi * radius)
    return flux, lag, drift, radius, band, steady, gain[-1]


def grow(J, u, side, count, periodic, seed, delay=0.0):
    """Random nucleation on a square; each island is a disk spreading at u.
    A new island lies one layer above the highest island covering its site."""
    rng = np.random.default_rng(seed)
    t = np.cumsum(rng.exponential(1 / (J * side**2), count))
    x, y = rng.uniform(0, side, (2, count))
    diameter = side / sqrt(2) if periodic else side * sqrt(2)
    first = np.searchsorted(t, t - diameter / u - delay)
    layer = np.zeros(count)
    top = np.zeros(count + 1)
    for i in range(count):
        a = first[i]
        best = top[a]
        if a < i:
            dx = np.abs(x[a:i] - x[i])
            dy = np.abs(y[a:i] - y[i])
            if periodic:
                dx = np.minimum(dx, side - dx)
                dy = np.minimum(dy, side - dy)
            reach = np.maximum(u * (t[i] - t[a:i] - delay), 0)
            covered = dx * dx + dy * dy <= reach * reach
            best = max(best, (layer[a:i] * covered).max())
        layer[i] = best + 1
        top[i + 1] = max(top[i], layer[i])
    k = count // 10
    rate = np.polyfit(t[k:] - t[k], layer[k:], 1)[0]
    return rate, x, y, t, layer


kT = kB * T
dmu = driving_force(T)
W, W_high = critical_work(T, eps), critical_work(T, eps_high)
r_crit = eps * s / dmu
u = edge_speed(T)

# Critical size and work from a direct scan of the island work
n_scan = np.linspace(1, 200, 200001)
w_scan = -n_scan * dmu + 2 * eps * np.sqrt(pi * s * n_scan)
assert abs(w_scan.max() / W - 1) < 1e-6
assert abs(sqrt(s * n_scan[w_scan.argmax()] / pi) / r_crit - 1) < 1e-3

# Nucleation rate and edge speed from the cluster chain
J, _, drift, radius, _, _, _ = cluster_chain(T, eps, 2000)
J_high = cluster_chain(T, eps_high, 2000)[0]
J_form = nucleation_formula(T, eps)
assert abs(J / J_form - 1) < 0.02
assert abs(J_high / nucleation_formula(T, eps_high) - 1) < 0.02
speed_r = d * (1 - exp(-dmu / kT * (1 - r_crit / radius)))
assert abs(drift / speed_r - 1) < 0.01

# Lag of the cluster flux: linear solve against explicit time evolution
flux, lag_small, _, _, band, steady, gain_end = cluster_chain(T, eps, 80)
matrix = (np.diag(band[1]) + np.diag(band[0, 1:], 1)
          + np.diag(band[2, :-1], -1))
step_time = 0.5
evolve = expm(-matrix * step_time)
deficit, history = steady.copy(), []
for _ in range(4000):
    history.append(gain_end * deficit[-1] / flux)
    deficit = evolve @ deficit
lag_time = step_time * (sum(history) - 0.5 * (history[0] + history[-1]))
assert abs(lag_time / lag_small - 1) < 0.01

# Uncovered fraction of one layer: random disks against the exponential law
rng = np.random.default_rng(11)
Jt, ut, time, box = 0.7, 1.3, 0.85, 20.0
open_share = []
for _ in range(30):
    n = rng.poisson(Jt * box**2 * time)
    px, py = rng.uniform(0, box, (2, n))
    age = rng.uniform(0, time, n)
    qx, qy = rng.uniform(0, box, (2, 1000))
    dx = np.abs(px[:, None] - qx)
    dy = np.abs(py[:, None] - qy)
    dx, dy = np.minimum(dx, box - dx), np.minimum(dy, box - dy)
    hit = dx**2 + dy**2 <= (ut * age[:, None])**2
    open_share.append(1 - hit.any(axis=0).mean())
open_mc = np.mean(open_share)
open_law = exp(-pi * Jt * ut**2 * time**3 / 3)
assert abs(open_mc - open_law) < 0.03
wait = quad(lambda q: exp(-pi * q**3 / 3), 0, 8)[0]
lower = (pi / 3)**(1 / 3) / gamma(4 / 3)
assert abs(wait * lower - 1) < 1e-8

# Expected number of two-event chains below a point, J = u = 1
span, pairs = 2.0, []
for _ in range(4000):
    n = rng.poisson(4 * span**2 * span)
    px, py = rng.uniform(-span, span, (2, n))
    pt = rng.uniform(0, span, n)
    keep = np.hypot(px, py) <= span - pt
    px, py, pt = px[keep], py[keep], pt[keep]
    dist = np.hypot(px[:, None] - px, py[:, None] - py)
    gap = pt[:, None] - pt
    pairs.append(np.count_nonzero((gap > 0) & (dist <= gap)))
pairs_mc = np.mean(pairs)
pairs_law = (2 * pi * span**3)**2 / 720
assert abs(pairs_mc / pairs_law - 1) < 0.07
upper = euler * (2 * pi)**(1 / 3) / 3

# Large periodic surface: prefactor, rate exponents, weight of island work
ell = (u / J)**(1 / 3)
tau = (J * u * u)**(-1 / 3)
side = 500.0
rate, x, y, t, layer = grow(J, u, side, 30000, True, 1)
rate_high = grow(J_high, u, side, 30000, True, 2)[0]
rate_fast = grow(J, 4 * u, side, 30000, True, 3)[0]
C = rate * tau
C_high = rate_high / (J_high * u * u)**(1 / 3)
C_fast = rate_fast / (J * 16 * u * u)**(1 / 3)
J_power = log(rate / rate_high) / log(J / J_high)
u_power = log(rate_fast / rate) / log(4)
weight = log(rate / rate_high) / ((W_high - W) / kT)
assert lower < C < upper
assert abs(J_power - 1 / 3) < 0.03
assert abs(u_power - 2 / 3) < 0.03
assert abs(weight - 1 / 3) < 0.03

# No overhang: every layer below the highest covering one is present
for _ in range(60):
    qx, qy = rng.uniform(0, side, 2)
    qt = rng.uniform(t[3000], t[-1])
    dx, dy = np.abs(x - qx), np.abs(y - qy)
    dx, dy = np.minimum(dx, side - dx), np.minimum(dy, side - dy)
    covered = (t <= qt) & (np.hypot(dx, dy) <= u * (qt - t))
    present = np.unique(layer[covered])
    assert len(present) == int(present[-1])

# Small facet: nearly every nucleus adds a layer and the full work appears
tiny = 7.0
rate_tiny = grow(J, u, tiny, 20000, False, 4)[0]
rate_tiny_high = grow(J_high, u, tiny, 20000, False, 5)[0]
mono_ratio = rate_tiny / (J * tiny**2)
weight_tiny = log(rate_tiny / rate_tiny_high) / ((W_high - W) / kT)
assert abs(mono_ratio - 1) < 0.06
assert abs(weight_tiny - 1) < 0.05

# Larger facets with edges
rate_100 = grow(J, u, 100.0, 20000, False, 6)[0]
rate_facet = grow(J, u, facet, 30000, False, 7)[0]
assert rate_tiny < rate_100 < rate_facet < upper / tau

# Effective delay: nucleation lag plus slow growth of small islands.
# It depends on island radius; the value at radius ell is used for all radii,
# so the velocity computed with it is only an estimate.
n_ell = int(pi * ell**2 / s)
_, lag, _, r_end, _, _, _ = cluster_chain(T, eps, n_ell)
delay = lag - r_end / u
assert delay > 0
rate_delay = grow(J, u, facet, 30000, False, 7, delay)[0]
assert rate_delay < rate_facet


# Arrhenius slope: cluster chain and finite difference against the formula
def log_speed(temp, nucleation):
    log_nu = -Q * (1 / (kB * temp) - 1 / kT)
    return log_nu + log(nucleation) / 3 + 2 * log(edge_speed(temp)) / 3


y_drive = dmu / kT
island_slope = W / 3 * (2 - H / dmu)
slope = (Q - H / (6 * y_drive) - 2 * H / (3 * (exp(y_drive) - 1))
         + island_slope)
ends = [log_speed(q, cluster_chain(q, eps, 2000)[0]) for q in (T - 1, T + 1)]
slope_num = -(ends[0] - ends[1]) / (1 / (kB * (T - 1)) - 1 / (kB * (T + 1)))
assert abs(slope - slope_num) < 0.02

# Latent heating through a film of rough conductivity and thickness
to_m_s = h * nu_ref * 1e-9
v_large, v_facet = rate * to_m_s, rate_facet * to_m_s
conductivity, film = 0.5, 50e-9          # W/(m K), m
heat = H * constants.e / (s * h * 1e-27)  # J/m^3
warming = v_facet * heat * film / conductivity
heat_factor = exp(log_speed(T + warming, nucleation_formula(T + warming, eps))
                  - log_speed(T, J_form))
step_factor = (nucleation_formula(T, 1.1 * eps) / J_form)**(1 / 3)

# Spiral r = 2 r_crit theta: central curvature must equal 1/r_crit.
# This shape meets the curvature condition only at its centre. Applying the
# edge speed law along the whole step gives a wider spacing, about 16 nm, and
# a lower velocity, about 0.20 m/s, close to that of island growth.
theta = np.array([0.0, 1e-3, 2e-3])
z = 2 * r_crit * theta * np.exp(1j * theta)
p, q = z[1] - z[0], z[2] - z[0]
curvature = (2 * abs((p.conjugate() * q).imag)
             / (abs(p) * abs(q) * abs(z[2] - z[1])))
assert abs(curvature * r_crit - 1) < 0.01
spacing = 4 * pi * r_crit
v_spiral = h * u / spacing * nu_ref * 1e-9

print(f"temperature, melting point: {T:.0f}, {Tm:.0f} K")
print(f"heat of fusion per atom: {H:.2f} eV")
print(f"atom spacing, layer height: {d:.2f}, {h:.2f} nm")
print(f"step free energies: {eps:.2f}, {eps_high:.2f} eV/nm")
print(f"attachment frequency: {nu_ref:.1e} 1/s; local barrier {Q:.1f} eV")
print(f"kT: {kT:.5f} eV; driving force: {dmu:.5f} eV")
print(f"critical radius: {r_crit:.3f} nm; atoms: {pi*r_crit**2/s:.1f}")
print(f"island work: {W:.4f} eV = {W/kT:.2f} kT")
print(f"island work, higher step energy: {W_high:.4f} eV")
print(f"J from chain: {J*nu_ref:.4e} 1/(nm^2 s)")
print(f"J from formula: {J_form*nu_ref:.4e} 1/(nm^2 s)")
print(f"J from chain, higher step energy: {J_high*nu_ref:.4e} 1/(nm^2 s)")
print(f"edge speed u: {u*nu_ref*1e-9:.3f} m/s")
print(f"edge speed at r={radius:.2f} nm, chain: {drift*nu_ref*1e-9:.3f} m/s")
print(f"edge speed there, formula: {speed_r*nu_ref*1e-9:.3f} m/s")
print(f"length ell: {ell:.2f} nm; time unit: {tau/nu_ref*1e9:.3f} ns")
print(f"uncovered fraction, disks and law: {open_mc:.4f}, {open_law:.4f}")
print(f"two-event chains, count and law: {pairs_mc:.3f}, {pairs_law:.3f}")
print(f"bounds on C: {lower:.4f}, {upper:.4f}")
print(f"periodic surface width: {side:.0f} nm = {side/ell:.1f} ell")
print(f"C simulated: {C:.3f}")
print(f"C, higher step energy: {C_high:.3f}; C, 4u: {C_fast:.3f}")
print(f"power of J: {J_power:.3f}; power of u: {u_power:.3f}")
print(f"weight of island work, large surface: {weight:.3f}")
print(f"small facet {tiny:.0f} nm: rate/(J A) = {mono_ratio:.3f}")
print(f"weight of island work, small facet: {weight_tiny:.3f}")
print(f"C on 100 nm facet: {rate_100*tau:.3f}")
print(f"C on {facet:.0f} nm facet: {rate_facet*tau:.3f}")
print(f"facet width / ell: {facet/ell:.1f}")
print(f"exp(-W/3kT): {exp(-W/(3*kT)):.4e}; exp(-W/kT): {exp(-W/kT):.4e}")
print(f"velocity, large surface: {v_large:.3f} m/s")
print(f"velocity, {facet:.0f} nm facet: {v_facet:.3f} m/s")
print(f"time per layer on facet: {1e9/(rate_facet*nu_ref):.3f} ns")
print(f"one third of island work: {W/3:.4f} eV")
print(f"island term in Arrhenius slope: {island_slope:.4f} eV")
print(f"Arrhenius slope, formula: {slope:.4f} eV")
print(f"Arrhenius slope, chain: {slope_num:.4f} eV")
print(f"effective island delay at radius ell: {delay/nu_ref*1e9:.3f} ns")
print(f"facet velocity with this fixed delay: {rate_delay*to_m_s:.3f} m/s")
print(f"film: {conductivity:.1f} W/(m K), {film*1e9:.0f} nm")
print(f"latent warming: {warming:.1f} K; speed factor {heat_factor:.3f}")
print(f"speed factor, step energy +10%: {step_factor:.3f}")
print(f"spiral spacing, matched at centre only: {spacing:.2f} nm")
print(f"spiral velocity from that spacing (too high): {v_spiral:.3f} m/s")
print(f"one dislocation per facet: {1e14/facet**2:.2e} 1/cm^2")
print("success")
```

Printed output:

```
temperature, melting point: 700, 900 K
heat of fusion per atom: 0.12 eV
atom spacing, layer height: 0.30, 0.30 nm
step free energies: 0.28, 0.30 eV/nm
attachment frequency: 1.0e+11 1/s; local barrier 1.0 eV
kT: 0.06032 eV; driving force: 0.02667 eV
critical radius: 0.945 nm; atoms: 31.2
island work: 0.8313 eV = 13.78 kT
island work, higher step energy: 0.9543 eV
J from chain: 7.6500e+05 1/(nm^2 s)
J from formula: 7.6500e+05 1/(nm^2 s)
J from chain, higher step energy: 9.9574e+04 1/(nm^2 s)
edge speed u: 10.719 m/s
edge speed at r=7.57 nm, chain: 9.630 m/s
edge speed there, formula: 9.625 m/s
length ell: 24.11 nm; time unit: 2.249 ns
uncovered fraction, disks and law: 0.4657, 0.4673
two-event chains, count and law: 3.520, 3.509
bounds on C: 1.1372, 1.6720
periodic surface width: 500 nm = 20.7 ell
C simulated: 1.423
C, higher step energy: 1.392; C, 4u: 1.433
power of J: 0.344; power of u: 0.672
weight of island work, large surface: 0.344
small facet 7 nm: rate/(J A) = 0.990
weight of island work, small facet: 0.993
C on 100 nm facet: 1.311
C on 300 nm facet: 1.416
facet width / ell: 12.4
exp(-W/3kT): 1.0117e-02; exp(-W/kT): 1.0355e-06
velocity, large surface: 0.190 m/s
velocity, 300 nm facet: 0.189 m/s
time per layer on facet: 1.589 ns
one third of island work: 0.2771 eV
island term in Arrhenius slope: -0.6927 eV
Arrhenius slope, formula: 0.1181 eV
Arrhenius slope, chain: 0.1181 eV
effective island delay at radius ell: 0.327 ns
facet velocity with this fixed delay: 0.153 m/s
film: 0.5 W/(m K), 50 nm
latent warming: 13.4 K; speed factor 1.012
speed factor, step energy +10%: 0.381
spiral spacing, matched at centre only: 11.88 nm
spiral velocity from that spacing (too high): 0.271 m/s
one dislocation per facet: 1.11e+09 1/cm^2
success
```
